# How the nonlinear index of an isotropic medium depends on polarisation

Dear colleague,

Two measurements of the nonlinear index $n_2$, one with linear and one with circular light, give you the ratio of the two constants that describe an isotropic medium at third order. The derivation follows, with a process gas as the example.

## Premises and conventions

The medium is homogeneous, isotropic, nonmagnetic and lossless at the frequency $\omega$, and its response is local. A plane wave travels along $z$ with the field

$$\mathbf E(t)=\mathbf E\,e^{-i\omega t}+\text{c.c.},\qquad \mathbf E\perp \hat z .$$

The polarisation is split in the same way. Its third-order amplitude at $\omega$ is

$$P_i=3\varepsilon_0\sum_{jkl}\chi_{ijkl}\,E_jE_kE_l^*,\qquad \chi_{ijkl}\equiv\chi^{(3)}_{ijkl}(\omega;\omega,\omega,-\omega).$$

The factor 3 counts the three places that $-\omega$ can take among the three field factors. Since $j$ and $k$ belong to the same frequency, $\chi_{ijkl}=\chi_{ikjl}$. I write $\mathbf a\cdot\mathbf b=\sum_i a_ib_i$, without complex conjugation, and $|\mathbf E|^2=\mathbf E\cdot\mathbf E^*$.

## Step 1: what isotropy leaves of the tensor

A half-turn about $z$ reverses $x$ and $y$. An element is therefore zero unless the indices 1 and 2 together occur an even number of times. The half-turns about $x$ and $y$ give the same condition for the other pairs, so the three counts have equal parity. They add up to 4, which three odd numbers cannot do. Hence each index occurs an even number of times.

Quarter-turns about the axes permute the axes, up to signs that cancel in elements with even counts. Four values remain: $\chi_{1111}$, $\chi_{1122}$, $\chi_{1212}$ and $\chi_{1221}$.

Now take the direction $\hat x'=(\hat x+\hat y)/\sqrt2$. Isotropy requires $\chi_{x'x'x'x'}=\chi_{1111}$, and expansion gives

$$\chi_{x'x'x'x'}=\tfrac14\left[2\chi_{1111}+2(\chi_{1122}+\chi_{1212}+\chi_{1221})\right].$$

Therefore

$$\chi_{1111}=\chi_{1122}+\chi_{1212}+\chi_{1221},$$

and all elements are contained in

$$\chi_{ijkl}=\chi_{1122}\,\delta_{ij}\delta_{kl}+\chi_{1212}\,\delta_{ik}\delta_{jl}+\chi_{1221}\,\delta_{il}\delta_{jk}.$$

Each Kronecker delta keeps its form under rotation, so isotropy imposes no further condition.

## Step 2: two constants, A and B

Inserting this tensor, we find that the first two terms give $(\mathbf E\cdot\mathbf E^*)\mathbf E$ and the third gives $(\mathbf E\cdot\mathbf E)\mathbf E^*$:

$$\mathbf P=\varepsilon_0A(\mathbf E\cdot\mathbf E^*)\mathbf E+\tfrac12\varepsilon_0B(\mathbf E\cdot\mathbf E)\mathbf E^*,$$

$$A=3(\chi_{1122}+\chi_{1212})=6\chi_{1122},\qquad B=6\chi_{1221}.$$

The second form of $A$ uses the interchange of $j$ and $k$.

To see the effect on a general polarisation, set $\mathbf E=E_+\hat e_++E_-\hat e_-$ with $\hat e_\pm=(\hat x\pm i\hat y)/\sqrt2$. Then $\hat e_\pm\cdot\hat e_\pm=0$, $\hat e_+\cdot\hat e_-=1$ and $\mathbf E\cdot\mathbf E=2E_+E_-$. The circular components of $\mathbf P$ are

$$P_\pm=\varepsilon_0\left[A|E_\pm|^2+(A+B)|E_\mp|^2\right]E_\pm .$$

A circular component thus acts on itself through $A$ and on its partner through $A+B$.

## Step 3: from polarisation to n₂

For linear light, $|E_+|^2=|E_-|^2=|\mathbf E|^2/2$. For circular light, one component is zero. In both cases $\mathbf P$ is parallel to $\mathbf E$, so $\mathbf P=\varepsilon_0X|\mathbf E|^2\mathbf E$ with

$$X_{\rm lin}=A+\tfrac12B,\qquad X_{\rm circ}=A .$$

The refractive index obeys $n^2=n_0^2+X|\mathbf E|^2$, where $n_0$ is the index at vanishing intensity. To first order, $n-n_0=X|\mathbf E|^2/(2n_0)$. The cycle average of $\mathbf E(t)^2$ is $2|\mathbf E|^2$, so the intensity is $I=2n_0\varepsilon_0c|\mathbf E|^2$. With the definition $n=n_0+n_2I$,

$$n_2=\frac{X}{4n_0^2\varepsilon_0c}.$$

At equal intensity the prefactors cancel:

$$r\equiv\frac{n_2^{\rm circ}}{n_2^{\rm lin}}=\frac{A}{A+B/2},\qquad \frac BA=2\left(\frac1r-1\right).$$

The second relation turns your two readings into $B/A$, provided $A$ and $A+B/2$ are nonzero.

## Step 4: three mechanisms

**Nonresonant electrons.** Let the electrons follow the field instantaneously. Contracting the isotropic tensor with three copies of the real field leaves one vector, so

$$\mathbf P(t)=\varepsilon_0\chi_e\,[\mathbf E(t)\cdot\mathbf E(t)]\,\mathbf E(t).$$

The bracket contains $2\mathbf E\cdot\mathbf E^*$ at zero frequency and $\mathbf E\cdot\mathbf E$ with $e^{-2i\omega t}$. Multiplying these by $\mathbf E$ and $\mathbf E^*$ respectively gives the amplitude at $\omega$:

$$\mathbf P=\varepsilon_0\chi_e\left[2(\mathbf E\cdot\mathbf E^*)\mathbf E+(\mathbf E\cdot\mathbf E)\mathbf E^*\right].$$

Hence $A=B=2\chi_e$, $B/A=1$ and $r=2/3$.

**Slow motion of molecules.** Consider an ideal gas of nonpolar linear molecules, dilute enough that the field acting on a molecule is taken as $\mathbf E$. A molecule with axis $\mathbf u$ has the polarisability

$$\alpha_{ij}=\bar\alpha\,\delta_{ij}+\Delta\alpha\,q_{ij},\qquad q_{ij}=u_iu_j-\tfrac13\delta_{ij}.$$

Its position and axis respond to the cycle-averaged energy. The energy of an induced dipole is $-\frac12\sum_{kl}\alpha_{kl}E_k(t)E_l(t)$, and its average is $U=-\sum_{kl}\alpha_{kl}E_kE_l^*$.

Let the motion be classical and in thermal equilibrium at temperature $T$, and let the beam exchange molecules with field-free gas of number density $N$. The density of molecules with axes in $d\Omega$ is then $(N/4\pi)\,e^{-U/k_BT}d\Omega$. Expanding to first order in $U/k_BT$ gives

$$P_i=\frac{N}{k_BT}\sum_{jkl}\langle\alpha_{ij}\alpha_{kl}\rangle E_jE_kE_l^*,$$

where the brackets denote the average over uniformly distributed axes. Because $\langle q_{ij}\rangle=0$, the cross terms vanish:

$$\langle\alpha_{ij}\alpha_{kl}\rangle=\bar\alpha^2\delta_{ij}\delta_{kl}+(\Delta\alpha)^2\langle q_{ij}q_{kl}\rangle .$$

The two terms are two mechanisms.

**Electrostriction.** The first term comes from the change of density. It gives $(\mathbf E\cdot\mathbf E^*)\mathbf E$ alone, with

$$A=\frac{N\bar\alpha^2}{\varepsilon_0k_BT},\qquad B=0,\qquad r=1 .$$

If the density is held at $N$, normalising the distribution subtracts $\langle U\rangle$ from $U$ and removes this term.

**Molecular reorientation.** The average $\langle u_iu_ju_ku_l\rangle$ is isotropic and symmetric in all indices. By Step 1 it equals $m(\delta_{ij}\delta_{kl}+\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk})$. Since $\langle u_z^4\rangle=1/5$, setting all indices to $z$ gives $m=\tfrac13\langle u_z^4\rangle=1/15$. With $\langle u_iu_j\rangle=\delta_{ij}/3$,

$$\langle q_{ij}q_{kl}\rangle=\tfrac1{15}\left[\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}-\tfrac23\delta_{ij}\delta_{kl}\right].$$

Contracting with the fields yields

$$\mathbf P=\varepsilon_0K\left[\tfrac1{45}(\mathbf E\cdot\mathbf E^*)\mathbf E+\tfrac1{15}(\mathbf E\cdot\mathbf E)\mathbf E^*\right],\qquad K=\frac{N(\Delta\alpha)^2}{\varepsilon_0k_BT}.$$

Thus $A=\tfrac1{45}K$, $B=\tfrac2{15}K$, $B/A=6$ and $r=1/4$.

| Mechanism | $B/A$ | $n_2^{\rm circ}/n_2^{\rm lin}$ |
|---|---|---|
| Nonresonant electrons | 1 | 2/3 |
| Molecular reorientation | 6 | 1/4 |
| Electrostriction of the gas | 0 | 1 |

Third-order polarisations add, and so do the values of $A$ and of $B$. If mechanism $m$ supplies the fraction $f_m$ of $n_2^{\rm lin}$, the total ratio is $r=\sum_m f_mr_m$.

## Numerical illustration: a model process gas at 800 nm

Take a model gas of nonpolar linear molecules at 300 K and 100 kPa. Its assumed parameters are a mean polarisability volume $\bar\alpha/(4\pi\varepsilon_0)$ of 1.8 Å$^3$, an anisotropy $\Delta\alpha/(4\pi\varepsilon_0)$ of 0.7 Å$^3$ and an electronic coefficient $\chi_e$ of 3 × 10⁻²⁶ m$^2$/V$^2$.

The pulse is taken to be long enough for the axes to reach thermal equilibrium and short enough for the density to stay at $N$. Electrons and reorientation then contribute, while electrostriction does not.

The ideal-gas law gives $N=p/(k_BT)$ = 2.41 × 10²⁵ m$^{-3}$, and $n_0^2=1+N\bar\alpha/\varepsilon_0$ gives $n_0$ = 1.00027. The reorientation constant is $K$ = 3.99 × 10⁻²⁴ m$^2$/V$^2$. Adding the two mechanisms,

$$X_{\rm lin}=3\chi_e+\tfrac4{45}K,\qquad X_{\rm circ}=2\chi_e+\tfrac1{45}K .$$

| Quantity | Linear | Circular |
|---|---|---|
| $X$ (m$^2$/V$^2$) | 4.45 × 10⁻²⁵ | 1.49 × 10⁻²⁵ |
| $n_2$ (m$^2$/W) | 4.19 × 10⁻²³ | 1.40 × 10⁻²³ |

The ratio is $r$ = 0.334, which corresponds to $B/A$ = 3.98. Electrons supply the fraction 0.202 of $n_2^{\rm lin}$ and reorientation supplies the rest, so $r$ lies between $1/4$ and $2/3$.

For an intensity of 10¹⁰ W/cm$^2$ over a path of 1 m, the nonlinear phase is $\phi=2\pi n_2IL/\lambda$. In this model you would read 0.0329 rad with linear light and 0.0110 rad with circular light. The expansion parameter $\Delta\alpha|\mathbf E|^2/(k_BT)$ is 3.54 × 10⁻⁴, small enough that the full Boltzmann average reproduces both index changes to within one part in a thousand.